# Synergy of an atomic layer etching cycle from three etch measurements

## The situation

A thin film is etched thermally by two gases supplied in turn. One cycle consists of a pulse of reactant A, a purge, a pulse of reactant B and a second purge. Three runs are made at the same temperature, with the same pulse lengths and purges:

- The full cycle removes \(E=0.50\) Å per cycle, which is 0.050 nm.
- Reactant A alone, pulsed repeatedly, removes \(\alpha=0.02\) Å per pulse.
- Reactant B alone, pulsed repeatedly, removes \(\beta=0.03\) Å per pulse.

All three are steady values, taken after any change at the start of a run has died out. A removed thickness is counted as positive.

## Part (a): the synergy

*Question.* Define a synergy \(S\) that compares the full cycle with what the separate half-steps would give if they merely added. Calculate it, and interpret the values \(S=0\), \(S=1\) and \(S<0\).

*Model answer.* One full cycle contains one pulse of A and one pulse of B. If neither pulse influenced the other, the cycle would remove

\[
\alpha+\beta=0.02+0.03=0.05\ \text{Å}.
\]

The measured cycle removes more. The excess is

\[
E-(\alpha+\beta)=0.50-0.05=0.45\ \text{Å}.
\]

The synergy is this excess as a fraction of the full-cycle removal:

\[
S=\frac{E-(\alpha+\beta)}{E}=1-\frac{\alpha+\beta}{E}.
\]

The denominator is \(E\) because the question is what part of the cycle's etching is missing from the separate runs. With the data,

\[
S=\frac{0.45}{0.50}=0.90=90\ \text{percent}.
\]

If \(S=0\), then \(E=\alpha+\beta\), and alternating the gases gains nothing over the separate pulses. If \(S=1\), then \(\alpha+\beta=0\); when neither reactant deposits material, this means that neither etches by itself. If \(S<0\) and the cycle still etches (\(E>0\)), it removes less than the sum, so one pulse hinders the etching by the other.

The result compares three experiments. It does not say that 90 percent of the gas is used, or that 90 percent of an atomic layer is removed.

## Part (b): a surface model

*Question.* Let \(\theta\) be the fraction of the surface modified by A. During a pulse of A, of length \(t_A\), \(d\theta/dt=k_A(1-\theta)\). During a pulse of B, of length \(t_B\), \(d\theta/dt=-k_B\theta\), and the modified material leaves the film. A fully modified surface holds an equivalent film thickness \(h\). Nothing changes during the purges. Find the coverages in the repeating cycle and the thickness \(C\) removed by this two-step route.

*Model answer.* Call the coverage \(\theta_0\) before the pulse of A and \(\theta_1\) after it. During this pulse the unmodified fraction \(u=1-\theta\) obeys

\[
\frac{du}{dt}=-\frac{d\theta}{dt}=-k_A u ,
\]

so it decays exponentially. With \(a=e^{-k_At_A}\),

\[
1-\theta_1=a(1-\theta_0).
\]

During the pulse of B the modified fraction itself decays. With \(b=e^{-k_Bt_B}\), its final value is \(b\theta_1\). In a repeating cycle this must equal the value at which the cycle began:

\[
\theta_0=b\theta_1 .
\]

Inserting this in the previous relation gives

\[
\theta_1=1-a+ab\,\theta_1
\quad\Rightarrow\quad
\theta_1=\frac{1-a}{1-ab},\qquad
\theta_0=\frac{b(1-a)}{1-ab}.
\]

The film does reach this cycle. One cycle turns a starting coverage \(\theta\) into \(b[1-a(1-\theta)]\), in which \(\theta\) is multiplied by \(ab\). A deviation from \(\theta_0\) therefore shrinks by the factor \(ab<1\) in every cycle.

The two-step removal rate during B is \(hk_B\theta=-h\,d\theta/dt\). Its integral is \(h\) times the fall in coverage:

\[
C=h(\theta_1-\theta_0)=h\theta_1(1-b)
=h\,\frac{(1-a)(1-b)}{1-ab}.
\]

For long pulses \(a\) and \(b\) tend to zero and \(C\) tends to \(h\). This is the self-limiting behaviour: A stops when no bare surface is left, and B stops when no modified surface is left. If either pulse is absent, \(a=1\) or \(b=1\), and \(C=0\).

## Part (c): what the synergy measures

*Question.* Each reactant also has a slow side loss, at constant rates \(r_A\) and \(r_B\) during its own pulse. These losses do not change \(\theta\). Show how \(S\) is related to \(C\). For \(t_A=t_B=1.0\) s and \(k_A=k_B=6.0\) s\(^{-1}\), find \(r_A\), \(r_B\) and the value of \(h\) that reproduces the measurements.

*Model answer.* When A is pulsed alone, the surface becomes modified but no B arrives to remove the modified layer. When B is pulsed alone, the modified coverage dies out and is not renewed. The steady two-step removal is zero in both runs, which leaves the side losses:

\[
\alpha=r_At_A,\qquad \beta=r_Bt_B .
\]

Hence \(r_A=0.02\) Å/s and \(r_B=0.03\) Å/s. The same losses occur in the full cycle, because their rates do not depend on coverage. Therefore

\[
E=C+\alpha+\beta,
\qquad
S=\frac{E-\alpha-\beta}{E}=\frac{C}{E}.
\]

Under these assumptions the synergy is the share of the etching that needs A followed by B.

The pulse factors are \(a=b=e^{-6}=0.00248\). The coverages are \(\theta_1=0.99753\) and \(\theta_0=0.00247\), so each cycle uses \(\theta_1-\theta_0=0.9951\) of a full modified layer. The two-step route must supply \(C=0.45\) Å, and so

\[
h=\frac{C}{\theta_1-\theta_0}
=\frac{0.45\ \text{Å}}{0.9951}=0.452\ \text{Å}.
\]

This \(h\) is an average thickness of film, not a distance between atomic planes.

Numerical integration of the surface equations for the three runs, with these parameters, gives a synergy of 90.0 percent. With \(h\) set to zero and the side losses kept, it gives zero, as additive etching must.

## Part (d): changing the pulse length

*Question.* Both pulses are given the same length \(t\), with \(k_A=k_B=k\) and all rates held fixed. How does \(S\) depend on \(t\)? Evaluate it for 0.5, 1.0, 2.0 and 4.0 s. Does a high synergy prove that the pulses are saturated?

*Model answer.* With \(a=b=q=e^{-kt}\), the two-step removal simplifies:

\[
C=h\frac{(1-q)^2}{1-q^2}
=h\frac{1-q}{1+q}
=h\tanh\frac{kt}{2}.
\]

The last step follows on multiplying numerator and denominator by \(e^{kt/2}\). Let \(r=r_A+r_B=0.05\) Å/s. Then

\[
S=\frac{C}{C+rt},\qquad
\frac{1-S}{S}=\frac{rt}{C}
=\frac{2r}{hk}\,\frac{x}{\tanh x},
\qquad x=\frac{kt}{2}.
\]

The direction of the change follows from the derivative

\[
\frac{d}{dx}\left(\frac{x}{\tanh x}\right)
=\frac{\sinh x\cosh x-x}{\sinh^2x}
=\frac{\tfrac12\sinh 2x-x}{\sinh^2x}>0 ,
\]

since \(\sinh 2x>2x\) for \(x>0\). Thus \((1-S)/S\) grows with pulse length, and \(S\) falls. The numbers are:

| Pulse (s) | \(C\) (Å) | \(E\) (Å) | \(S\) (percent) |
|---|---|---|---|
| 0.5 | 0.409 | 0.434 | 94.2 |
| 1.0 | 0.450 | 0.500 | 90.0 |
| 2.0 | 0.452 | 0.552 | 81.9 |
| 4.0 | 0.452 | 0.652 | 69.3 |

For the 2.0 s pulses, for example, the side losses are \(0.05\times2.0=0.10\) Å, and \(S=0.452/0.552=0.819\).

The shortest pulses have the highest synergy in the table, yet their two-step route removes only \(0.409/0.452=90.5\) percent of a full modified layer per cycle. A high synergy therefore does not prove saturation. In the limit \(t\to0\), \(x/\tanh x\to1\), and

\[
S\to\frac{1}{1+2r/(hk)}
=\frac{1}{1+0.10/(0.452\times6.0)}=0.96,
\]

although the removal per cycle tends to zero. In the opposite limit \(C\to h\) while \(rt\) grows without bound, so \(S\to0\).

Saturation has to be examined by varying the pulse length. From 1.0 to 2.0 s, \(E\) grows by 0.052 Å, of which 0.050 Å is side loss. The two-step route is almost saturated here even though the total is still rising.

## Part (e): side losses that depend on coverage

*Question.* Suppose instead that A's side loss acts on modified surface, at the rate \(r_A\theta\), and B's acts on bare surface, at the rate \(r_B(1-\theta)\). Surface exposed by A's loss is modified again at once, so the coverage equations are unchanged. The pulses are again 1.0 s long and the three measured removals are the same. Find the true two-step share \(C/E\).

*Model answer.* In the steady run with A alone, \(\theta=1\); with B alone, \(\theta=0\). The separate runs therefore still give \(\alpha=r_At_A\) and \(\beta=r_Bt_B\), with the same \(r_A\) and \(r_B\). The measured synergy remains 90 percent.

Inside the cycle, however, the pulse of A starts on an almost bare surface. With time counted from the start of the pulse, \(\theta(t)=1-(1-\theta_0)e^{-k_At}\). The side loss of A in the cycle is

\[
\alpha_c=r_A\int_0^{t_A}\theta\,dt
=r_A\left[t_A-\frac{(1-\theta_0)(1-a)}{k_A}\right].
\]

During the pulse of B, \(\theta(t)=\theta_1e^{-k_Bt}\), and hence

\[
\beta_c=r_B\int_0^{t_B}(1-\theta)\,dt
=r_B\left[t_B-\frac{\theta_1(1-b)}{k_B}\right].
\]

For the present numbers each subtracted time is \(0.995/6.0=0.166\) s. Thus

\[
\alpha_c=0.02\times0.834=0.0167\ \text{Å},\qquad
\beta_c=0.03\times0.834=0.0250\ \text{Å}.
\]

The two-step route must supply the rest of the measured removal:

\[
C=0.50-0.0167-0.0250=0.4583\ \text{Å},
\qquad
\frac{C}{E}=\frac{0.4583}{0.50}=91.7\ \text{percent}.
\]

This requires \(h=0.461\) Å instead of 0.452 Å. The three removals alone cannot distinguish the two models.

The difference between share and synergy can be written generally. Since \(C=E-\alpha_c-\beta_c\),

\[
\frac{C}{E}-S=\frac{(\alpha+\beta)-(\alpha_c+\beta_c)}{E}.
\]

The two agree when the summed side losses are the same inside the cycle as in the separate runs. If the cycle suppresses them, the share exceeds \(S\), as here. If it enhances them, the share is smaller than \(S\).

## Part (f): precision of the data

*Question.* First, suppose each removal is known only to the nearest 0.01 Å. What range of \(S\) is allowed? Second, ignore rounding and suppose each removal comes from a run of \(N=100\) cycles or pulses, with one thickness reading before and one after. Each reading has an independent standard error of 0.3 Å. Find the standard error of \(S\).

*Model answer.* The derivatives of \(S\) show which way each error acts:

\[
\frac{\partial S}{\partial\alpha}=\frac{\partial S}{\partial\beta}=-\frac1E,
\qquad
\frac{\partial S}{\partial E}=\frac{\alpha+\beta}{E^2}.
\]

Their signs do not change within the rounding intervals, so the extreme values lie at the ends. The lowest value has the smallest \(E\) and the largest separate removals:

\[
S_{\min}=1-\frac{0.025+0.035}{0.495}=0.879,
\qquad
S_{\max}=1-\frac{0.015+0.025}{0.505}=0.921.
\]

Rounding alone thus allows 87.9 to 92.1 percent.

For the second case, a removal per cycle is a difference of two readings divided by \(N\). Independent variances add, so its standard error is

\[
\sigma=\frac{\sqrt2\times0.3\ \text{Å}}{100}=0.0042\ \text{Å}.
\]

The three runs are independent. To leading order in the errors,

\[
\sigma_S^2=\frac{\sigma^2+\sigma^2}{E^2}
+\frac{(\alpha+\beta)^2\sigma^2}{E^4}.
\]

The square root of the first term is \(\sqrt2\times0.0042/0.50=0.012\), and that of the second is \(0.05\times0.0042/0.25=0.0008\). Adding in quadrature gives \(\sigma_S=0.012\), or 1.2 percentage points.

The separate runs dominate the error. The total losses in the three runs are 50, 2 and 3 Å, so the combined error of the two readings, \(\sqrt2\times0.3=0.42\) Å, is about 21 percent of the loss with A alone but under 1 percent of the loss in the full-cycle run. Longer separate runs are the better use of extra measuring time here. For a fixed reading error, \(\sigma\) falls as \(1/N\).

## Part (g): two systematic errors

*Question.* Return to the constant side losses of part (c). (i) The run with B alone is started by mistake on a surface just treated with A, and all 100 pulses are averaged. What synergy is reported? (ii) All three runs are made at 580 K instead of 570 K. The side losses have an activation energy \(E_a=1.0\) eV, while \(C\) is held fixed. What is the synergy then?

*Model answer.* (i) The run starts at coverage \(\theta_1\). After \(N\) pulses of B it has fallen to \(\theta_1b^N\), so an extra thickness \(h\theta_1(1-b^N)\) has been removed. The apparent removal per pulse is

\[
\beta'=\beta+\frac{h\theta_1(1-b^N)}{N}
=0.03+\frac{0.452\times0.998}{100}=0.0345\ \text{Å}.
\]

The reported synergy is

\[
S'=1-\frac{0.02+0.0345}{0.50}=0.891,
\]

which is 0.9 percentage points too low. Almost all the extra loss occurs in the first pulse, after which the fraction \(b=0.00248\) of the initial modified coverage remains. Leaving that pulse out of the average removes nearly all the bias.

(ii) A rate proportional to \(e^{-E_a/(k_BT)}\), in which \(k_B\) now denotes Boltzmann's constant, grows by the factor

\[
g=\exp\left[\frac{E_a}{k_B}\left(\frac1{570\ \text{K}}-\frac1{580\ \text{K}}\right)\right]=1.42 .
\]

The side losses become \(1.42\times0.05=0.071\) Å. They also enter the new full-cycle removal, so

\[
S=\frac{0.45}{0.45+0.071}=0.864=86.4\ \text{percent}.
\]

For these parameters a 10 K error lowers the synergy by 3.6 percentage points, three times the standard error found in part (f).

## Part (h): comparison with a real process

*Question.* Compare the example with thermal etching of alumina by hydrogen fluoride (A) and trimethylaluminum (B). Which model assumptions are doubtful there?

*Model answer.* Hydrogen fluoride converts the oxide surface to fluoride, and trimethylaluminum turns the fluoride into volatile products by exchanging ligands. A removal of roughly half an angstrom per cycle near 570 K is typical, so the chosen \(E\) is realistic. The side losses, rate constants, reading error and activation energy are round values chosen for the exercise, not alumina data. Aluminum fluoride is hardly volatile at this temperature, so a steady loss of 0.02 Å per pulse of hydrogen fluoride is probably high for a well-purged reactor. The real fluoride layer can also keep thickening with exposure, whereas the model gives it a fixed full thickness. If \(h\) were 10 percent larger at unchanged side losses, \(C\) would be 0.495 Å, \(E\) would be 0.545 Å, and \(S\) would rise to 90.8 percent. Swelling can have a larger effect on the reported value: if fluoride left after the run with A alone made the film read 1 Å too thick, \(\alpha\) would appear 0.01 Å too small over 100 pulses, and \(S\) would appear 2 percentage points too high. The two-step removal also varies with temperature in the real process, so part (g) isolates the effect of the side losses. Roughness, gas transport and redeposition are left out.

The main computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
Full cycle removal E: 0.50 angstrom = 0.050 nm
A alone alpha: 0.02 angstrom per pulse
B alone beta: 0.03 angstrom per pulse
Sum of separate removals: 0.05 angstrom
Excess removal: 0.45 angstrom
Synergy S: 90.0 percent
Synergy from simulated runs: 90.000 percent
Control without cooperation: 0.000 percent
Pulse length: 1.0 s
Rate constants k_A, k_B: 6.0, 6.0 1/s
Side-loss rates r_A, r_B: 0.02, 0.03 angstrom/s
Unreacted fractions a, b: 0.00248, 0.00248
Modified fraction after A: 0.99753
Modified fraction after B: 0.00247
Full-layer thickness h: 0.4522 angstrom
Pulses 0.5 s: two-step 0.4093 angstrom, E 0.4343 angstrom, S 94.2 percent
Pulses 1.0 s: two-step 0.4500 angstrom, E 0.5000 angstrom, S 90.0 percent
Pulses 2.0 s: two-step 0.4522 angstrom, E 0.5522 angstrom, S 81.9 percent
Pulses 4.0 s: two-step 0.4522 angstrom, E 0.6522 angstrom, S 69.3 percent
Coverage-dependent side loss of A: 0.0167 angstrom
Coverage-dependent side loss of B: 0.0250 angstrom
h in coverage-dependent case: 0.4606 angstrom
Measured S in that case: 90.0 percent
True two-step share in that case: 91.7 percent
Pulses or cycles per run N: 100
Total losses, full / A / B: 50 / 2 / 3 angstrom
Beta after a modified start: 0.0345 angstrom
S after a modified start: 89.1 percent
Temperature and error: 570 K, 10 K
Side-loss activation energy: 1.0 eV
Side-loss growth factor: 1.421
S when 10 K too hot: 86.4 percent
Rounding half-width: 0.005 angstrom
S range from rounding: 87.9 to 92.1 percent
Error of one thickness reading: 0.3 angstrom
Error of each removal per cycle: 0.00424 angstrom
Standard error of S: 1.20 percentage points
Sampled standard error: 1.20 percentage points
```
